# Gap and tunnelling constant of a SiGe p-channel drain from gate-induced drain leakage

## Law and inversion rule

**Forward law.** When the gate depletes the p-type drain beneath its overlap, valence electrons tunnel into the conduction band at the surface. The leakage current is

$$I=A\,E_s\,e^{-B/E_s},\qquad E_s=\frac{V-\psi}{\ell},\qquad \ell=\frac{\varepsilon_s}{\varepsilon_{ox}}T_{ox},\qquad B=\frac{\pi\sqrt{m^*}\,E_g^{3/2}}{2\sqrt2\,q\hbar}.$$

Here $V=V_G-V_D>0$ is the gate-drain voltage of the p-channel device, $E_s$ the magnitude of the surface field in the semiconductor, $T_{ox}$ the oxide thickness, $q>0$ the elementary charge and $m^*$ the common mass of the two bands. The band bending is $\psi=E_g/q+\delta$, with a fixed excess $\delta>0$. A plot of $\ln(I/E_s)$ against $1/E_s$ is a straight line of slope $-B$ and intercept $\ln A$.

**Premises.**

- The oxide lies directly on the SiGe, which contains the whole tunnelling path.
- The flat-band voltage and the oxide charge are zero.
- The field is uniform along the path and equal to $E_s$.
- Tunnelling is elastic between two bands of equal mass, so the inferred gap is the gap of this two-band model.

**Inversion rule.** Put $g=E_g/q$, $U_i=V_i-g-\delta$ and $x_i=1/U_i$. For a trial $g$, let $-\hat\beta$ be the least-squares slope of $\ln(I_i/U_i)$ against $x_i$. The gap is found from

$$\hat\beta(g+\delta)=K g^{3/2},\qquad K=\frac{\pi\,\ell\sqrt{m^*q}}{2\sqrt2\,\hbar}. \tag{1}$$

At the root, with $\beta=Kg^{3/2}$, the tunnelling constant is $B=\beta/\ell$. The gap enters twice, through the slope and through the field axis, so both sides of (1) move with $g$.

**Error rule.** Let each current have an independent relative error of standard deviation $\sigma$. Define

$$S=\sum_i(x_i-\bar x)^2,\qquad Q=\frac1S\sum_i(x_i-\bar x)x_i^2,\qquad D=\frac{3\beta}{2g}+1+\beta Q .$$

To first order the random error of $g$ is

$$\sigma_g=\frac{\sigma}{D\sqrt S}. \tag{2}$$

A relative error $\tau$ in $\ell$, a relative error $\mu$ in $m^*$ and an error $\eta$ in $\delta$ shift the gap by

$$\Delta g=-\frac{\beta}{D}\left(\tau+\frac{\mu}{2}\right)-\frac{1+\beta Q}{D}\,\eta . \tag{3}$$

## Readings

The following readings were made for this exercise and rounded as data are. They belong to a model SiGe p-channel transistor with an oxide of thickness 4 nm. The relative standard deviation of each current is 0.03.

| $V$ (V) | $I$ (A) |
|---|---|
| 2.80 | 7.50 × 10⁻¹⁰ |
| 3.10 | 4.04 × 10⁻⁹ |
| 3.40 | 1.58 × 10⁻⁸ |
| 3.70 | 4.50 × 10⁻⁸ |
| 4.00 | 1.01 × 10⁻⁷ |

The model also needs four assumed parameters: relative permittivities 12.9 for the SiGe and 3.9 for the oxide, a band mass of 0.2 electron masses, and an excess band bending $\delta$ of 0.08 V.

**Problem.** Find $E_g$, $B$ and $A$, with their errors.

## Solution

The length that converts voltage to field is $\ell=$ 13.2 nm, and $K=$ 23.8 V$^{-1/2}$. Two trial values bracket the root of (1):

| trial $g$ (V) | fitted $\hat\beta$ (V) | $Kg^{3/2}$ (V) |
|---|---|---|
| 0.8 | 22.2 | 17.0 |
| 1.0 | 18.4 | 23.8 |

In the first row the fitted slope exceeds the slope required by the gap, and in the second it falls short. Solving (1) between them gives

- $E_g=$ 0.899 eV,
- $\psi=$ 0.979 V,
- $\beta=$ 20.3 V,
- $B=$ 1.53 × 10⁷ V/cm,
- $A=$ 3.70 × 10⁻¹¹ A cm/V.

With these values the readings take their place on the line as follows. The logarithms use $I$ in A and $E_s$ in V/cm.

| $V$ (V) | $E_s$ (V/cm) | $\ln(I/E_s)$, data | $\ln A-B/E_s$ | difference |
|---|---|---|---|---|
| 2.80 | 1.38 × 10⁶ | -35.146 | -35.158 | 0.012 |
| 3.10 | 1.60 × 10⁶ | -33.615 | -33.583 | -0.032 |
| 3.40 | 1.83 × 10⁶ | -32.383 | -32.398 | 0.015 |
| 3.70 | 2.06 × 10⁶ | -31.453 | -31.474 | 0.021 |
| 4.00 | 2.28 × 10⁶ | -30.749 | -30.734 | -0.015 |

Five readings and two fitted line parameters leave three degrees of freedom. The residual standard deviation, $\sqrt{\sum r_i^2/3}$, is 0.026, which is below the stated reading error.

### Error budget

The sums at the root are $S=$ 0.0298 V$^{-2}$ and $Q=$ 0.882 V$^{-1}$, so $D=$ 52.7. For the systematic part, assumed standard uncertainties are 0.02 (relative) for $\ell$, 0.1 (relative) for $m^*$, and 0.03 V for $\delta$. The four sources are taken as independent, so their contributions add in squares.

| source | error of $E_g$ (meV) | relative error of $B$ (percent) |
|---|---|---|
| current readings | 3.3 | 0.55 |
| length $\ell$ | 7.7 | 1.3 |
| mass $m^*$ | 19 | 1.8 |
| excess $\delta$ | 11 | 1.8 |
| together | 24 | 2.9 |

The assumed mass uncertainty contributes most to the gap error. For $A$, the reading errors alone give a relative standard deviation of 6.3 percent, by equation (7) below.

### What the reduced gap changes

Take a reference model layer with an assumed gap of 1.12 eV and the same $m^*$, $\delta$, $\ell$ and tunnelling area. Its band bending is 1.20 V and its tunnelling constant 2.13 × 10⁷ V/cm, larger than that of the SiGe model. At $V=$ 3.40 V the forward law, with the prefactor derived in (5), makes the SiGe current larger than the reference current by a factor of 110.

If the reference band bending were kept while the SiGe readings were fitted, the slope would give a gap of 0.777 eV. This is lower than the self-consistent result by 120 meV. The offset in the field must therefore be reduced together with the gap.

## Proofs

### Surface field

The gate-drain voltage divides between semiconductor and oxide: $V=\psi+E_{ox}T_{ox}$. Without interface charge, Gauss's law gives $\varepsilon_{ox}E_{ox}=\varepsilon_sE_s$. Eliminating $E_{ox}$ yields

$$E_s=\frac{\varepsilon_{ox}(V-\psi)}{\varepsilon_sT_{ox}}=\frac{V-\psi}{\ell}.$$

A positive gate bends the bands of the p-type drain downward towards the surface. The surface conduction-band edge lies below the interior valence-band edge by $q\psi-E_g=q\delta$. This is the energy window for tunnelling, and it is positive when $\psi>E_g/q$.

### Tunnelling exponent

Measure energy $\mathcal E$ from midgap. For two bands of equal mass $m^*$, the reduced mass is $m_r=m^*/2$. Let $k_\perp$ be the wavevector parallel to the surface, which tunnelling conserves. The two-band dispersion in the gap gives the decay constant $\kappa$ along the field:

$$\kappa^2=\frac{m_r}{\hbar^2E_g}\left(G^2-4\mathcal E^2\right),\qquad G^2=E_g^2+\frac{E_g\hbar^2k_\perp^2}{m_r}.$$

In a uniform field, $d\mathcal E=qE_s\,dx$ along the path. The WKB transmission is $e^{-\Theta}$, where

$$\Theta=2\int\kappa\,dx=\frac{2}{qE_s\hbar}\sqrt{\frac{m_r}{E_g}}\int_{-G/2}^{G/2}\sqrt{G^2-4\mathcal E^2}\,d\mathcal E .$$

The integral is the area under a half-ellipse with semi-axes $G/2$ and $G$, namely $\pi G^2/4$. Hence

$$\Theta=\frac{B}{E_s}+c\,k_\perp^2,\qquad B=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2q\hbar},\qquad c=\frac{\pi\hbar}{2qE_s}\sqrt{\frac{E_g}{m_r}} . \tag{4}$$

Replacing $m_r$ by $m^*/2$ gives the stated $B$. Multiplying it by $\ell$ and writing $E_g=qg$ gives $\beta=B\ell=Kg^{3/2}$.

### Linear prefactor

Let the initial states in the window be filled, the final states empty, and the transverse integral extend over all $k_\perp$. With two spin states, the current density is

$$J=\frac{2q}{2\pi\hbar}\,(q\delta)\,e^{-B/E_s}\int\frac{d^2k_\perp}{(2\pi)^2}\,e^{-ck_\perp^2}
=\frac{q^2\delta}{\pi\hbar}\,\frac{1}{4\pi c}\,e^{-B/E_s}.$$

Since $1/c$ is proportional to $E_s$, a tunnelling area $a_t$ gives $I=a_tJ=AE_se^{-B/E_s}$ with

$$A=a_t\,\frac{q^3\delta}{2\pi^3\hbar^2}\sqrt{\frac{m^*}{2E_g}} . \tag{5}$$

For fixed $\delta$ and $a_t$ this coefficient does not depend on $V$. Taking the logarithm of $I/E_s$ then proves the straight-line law.

### Response of the slope to the offset

Write $y_i=\ln(I_i/U_i)$, with currents and voltages measured in fixed units. The least-squares slope gives

$$\hat\beta=-\sum_i c_iy_i,\qquad c_i=\frac{x_i-\bar x}{S},\qquad \sum_ic_i=0,\qquad \sum_ic_ix_i=1 .$$

For error propagation, take derivatives at data on the fitted line, $y_i=\alpha-\beta x_i$. This drops products of residuals and parameter shifts. Let the offset change by $d\psi$ at fixed currents. Because $dU_i=-d\psi$,

$$dx_i=x_i^2\,d\psi,\qquad dy_i=x_i\,d\psi .$$

Relative to the old line expressed in the new abscissa, the ordinates are displaced by

$$dy_i+\beta\,dx_i=(x_i+\beta x_i^2)\,d\psi .$$

The slope $-\hat\beta$ therefore changes by $\sum_ic_i(x_i+\beta x_i^2)\,d\psi$, so that

$$\frac{d\hat\beta}{d\psi}=-(1+\beta Q). \tag{6}$$

### Error of the gap

Differentiate (1), allowing for current errors $\epsilon_i=\delta I_i/I_i$ and errors in the three parameters. The currents change the slope by $-\sum_ic_i\epsilon_i$. By (6), the offset changes it by $-(1+\beta Q)(\Delta g+\eta)$. On the other side, $K$ is proportional to $\ell\sqrt{m^*}$. Thus

$$-\sum_ic_i\epsilon_i-(1+\beta Q)(\Delta g+\eta)
=\beta\left(\frac{3\Delta g}{2g}+\tau+\frac{\mu}{2}\right).$$

Collecting the terms in $\Delta g$ produces the factor $D$:

$$\Delta g=\frac1D\left[-\sum_ic_i\epsilon_i-\beta\left(\tau+\frac\mu2\right)-(1+\beta Q)\eta\right].$$

The last two terms are (3). For independent current errors, $\sum_ic_i^2=1/S$, which proves (2).

If $\psi$ were fixed independently of $g$, the random error would be $\sigma/\sqrt S$ divided by $3\beta/(2g)$ alone, or 5.1 meV here. Tying the offset to the gap adds the positive term $1+\beta Q$ to the divisor and so reduces the random error.

### Errors of the tunnelling constant and prefactor

From $B\propto\sqrt{m^*}\,g^{3/2}$,

$$\frac{\Delta B}{B}=\frac{\mu}{2}+\frac{3\Delta g}{2g}.$$

For a mass error alone, inserting (3) leaves

$$\frac{\Delta B}{B}=\frac{\mu}{2}\,\frac{1+\beta Q}{D}.$$

The direct mass term and the induced gap shift partly cancel. For the other sources $\mu=0$, and the relative error of $B$ is $3/2$ times that of the gap.

To obtain the random error of $A$, write the law as $\ln I_i=\ln A+\ln(U_i/\ell)-\beta x_i$ in fixed units. Its derivative with respect to $g$, at fixed $A$, is

$$-\left(1+\frac{3\beta}{2g}\right)x_i-\beta x_i^2 .$$

A least-squares line passes through the mean point. Averaging the changes over the readings therefore gives

$$\Delta\ln A=\bar\epsilon+M\,\Delta g,\qquad M=\left(1+\frac{3\beta}{2g}\right)\bar x+\beta\,\overline{x^2}.$$

The mean error $\bar\epsilon$ is uncorrelated with $\Delta g$, because the $\epsilon_i$ have equal variances and $\sum_ic_i=0$. For $n$ readings,

$$\sigma_{\ln A}^2=\frac{\sigma^2}{n}+M^2\sigma_g^2 . \tag{7}$$

With $n=5$ and $M=$ 18.7 V$^{-1}$, this gives the relative error of $A$ stated in the error budget.